**Kotani moments of octahedral t2g ions, compared with many-electron diagonalization**

The program examines the effective moment μ_eff, defined by μ_eff² = 3kTχ/μ_B², for t2g^n ions with spin-orbit constant ζ. Here χ is the susceptibility per ion, and the closed forms depend on x = ζ/kT alone. Orbital matrices are obtained by differentiating polynomials, and the program asserts that the projected d-shell angular momentum is minus that of a p shell. It diagonalizes the t2g^n problem with strong Hund exchange in a small field and asserts agreement with the closed forms for n = 1 to 6 at four values of x; the largest error is 7.4e-06, relative to the larger of 1 and μ_eff². Further assertions cover the level spacings, the moments within and between levels, and the high- and low-temperature limits. The low-temperature moments of d1 and low-spin d4 vanish as the square root of T, while their susceptibilities tend to 4μ_B²/(3ζ) and 24μ_B²/ζ. The output also shows that orbital reduction or eg admixture leaves a small d1 moment, and that weaker Hund exchange lowers the d4 susceptibility.

## Numerical check

```python
"""
Kotani moments of octahedral t2g^n ions.
Result under test: with x = zeta/kT, the squared effective moment
mu^2 = 3 kT chi / muB^2 of t2g^n follows closed forms in x; it vanishes
as T -> 0 like 4/x for n = 1 and 72/x for n = 4, while chi stays finite.
Symbols: zeta = one-electron spin-orbit constant (energy unit in the tests),
L = orbital, S = spin angular momentum, M = magnetic operator in units of muB
(energy muB*B*M), hund = exchange J_H, Delta = eg-t2g splitting,
k = orbital reduction factor, chi in units of muB^2/zeta in the tests.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

# ---------- angular momentum matrices from differentiation ----------
X, Y, Z = sp.symbols("x y z", real=True)
R = (X, Y, Z)


def d_components(f):
    c = sp.Poly(f, X, Y, Z).coeff_monomial
    return [c(Y*Z), c(Z*X), c(X*Y), c(X**2) - c(Y**2), sp.sqrt(3)*c(Z**2)]


def p_components(f):
    c = sp.Poly(f, X, Y, Z).coeff_monomial
    return [c(X), c(Y), c(Z)]


def orbital_matrices(functions, components):
    result = []
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        columns = []
        for f in functions:
            g = sp.expand(R[b]*sp.diff(f, R[c]) - R[c]*sp.diff(f, R[b]))
            columns.append([float(v) for v in components(g)])
        result.append(-1j*np.array(columns).T)
    return result


d_functions = [Y*Z, Z*X, X*Y, (X**2 - Y**2)/2,
               (2*Z**2 - X**2 - Y**2)/(2*sp.sqrt(3))]
Ld = orbital_matrices(d_functions, d_components)
Lp = orbital_matrices([X, Y, Z], p_components)
assert np.allclose(sum(m @ m for m in Ld), 6*np.eye(5))
assert np.allclose(sum(m @ m for m in Lp), 2*np.eye(3))
Lt = [m[:3, :3] for m in Ld]
for true_l, p_l in zip(Lt, Lp):
    assert np.allclose(true_l, -p_l)

half = [np.array([[0, 1], [1, 0]], complex)/2,
        np.array([[0, -1j], [1j, 0]])/2,
        np.array([[1, 0], [0, -1]], complex)/2]

# ---------- closed forms ----------


def kotani(n, x):
    e1, e2, e3 = np.exp(-x/2), np.exp(-x), np.exp(-1.5*x)
    if n == 1:
        return (8 + (3*x - 8)*e3)/(x*(2 + e3))
    if n == 2:
        return ((7.5 + 1.5*e2 + (45 + 27*e2 - 72*e3)/x)
                / (5 + 3*e2 + e3))
    if n == 3:
        return 15.0
    if n == 4:
        return ((1.5*e1 + 7.5*e3 + (72 - 27*e1 - 45*e3)/x)
                / (1 + 3*e1 + 5*e3))
    if n == 5:
        return (3*x + 8 - 8*e3)/(x*(1 + 2*e3))
    return 0.0


# ---------- many-electron t2g shell, spin-orbitals 2*m + spin ----------
def annihilator(i):
    out = np.eye(1)
    for j in range(6):
        if j < i:
            factor = np.diag([1.0, -1.0])
        elif j == i:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        out = np.kron(out, factor)
    return out


ann = [annihilator(i) for i in range(6)]
cre = [a.T for a in ann]
num = [c @ a for c, a in zip(cre, ann)]
number_diag = np.rint(np.diag(sum(num))).astype(int)


def one_body(h):
    return sum(h[i, j]*cre[i] @ ann[j] for i in range(6) for j in range(6))


soc_full = one_body(sum(np.kron(l, s) for l, s in zip(Lt, half)))
mag_full = one_body(np.kron(Lt[2], np.eye(2))
                    + 2*np.kron(np.eye(3), half[2]))

# Coulomb interaction for unit exchange, with U = 3 and U' = U - 2
coulomb = np.zeros((64, 64))
for m in range(3):
    coulomb += 3*num[2*m] @ num[2*m + 1]
    for q in range(3):
        if q == m:
            continue
        mu_, md, qu, qd = 2*m, 2*m + 1, 2*q, 2*q + 1
        coulomb += num[mu_] @ num[qd]
        # parallel spins: U' - J = 0 for these parameters
        coulomb -= cre[mu_] @ ann[md] @ cre[qd] @ ann[qu]
        coulomb += cre[mu_] @ cre[md] @ ann[qd] @ ann[qu]


def shell(n, hund):
    keep = np.where(number_diag == n)[0]
    block = np.ix_(keep, keep)
    return (soc_full + hund*coulomb)[block], mag_full[block]


def thermal_moment_sq(H, M, kT):
    """3 kT chi / muB^2 from the magnetization in a small field."""
    field = 1e-3*kT
    e, v = np.linalg.eigh(H + field*M)
    w = np.exp(-(e - e[0])/kT)
    expect = np.einsum("ij,ij->j", v.conj(), M @ v).real
    return -3*kT*(w @ expect)/w.sum()/field


worst = 0.0
for n in range(1, 7):
    H, M = shell(n, 1e5)
    for x in (0.3, 1.0, 3.0, 10.0):
        numeric = thermal_moment_sq(H, M, 1/x)
        closed = kotani(n, x)
        error = abs(numeric - closed)/max(1.0, closed)
        worst = max(worst, error)
        # finite exchange and finite field leave errors well below this
        assert error < 1e-3, (n, x, numeric, closed)

# ---------- levels, projections and summed squares of L = 1 terms ----------
spin_matrices = {0.5: half, 1.0: Lp}


def term(S):
    s = spin_matrices[S]
    dim = len(s[0])
    L = [np.kron(m, np.eye(dim)) for m in Lp]
    Sp = [np.kron(np.eye(3), m) for m in s]
    return L, Sp


def level_energy(lam, S, J):
    return lam/2*(J*(J + 1) - 2 - S*(S + 1))


for n, S, lam in ((1, .5, -1), (2, 1., -.5), (4, 1., .5), (5, .5, 1)):
    js = np.arange(abs(1 - S), 1 + S + 0.1)
    predicted = np.sort(np.concatenate(
        [[level_energy(lam, S, J)]*int(round(2*J + 1)) for J in js]))
    found = np.linalg.eigvalsh(shell(n, 1e5)[0])[:len(predicted)]
    assert np.allclose(found - found[0], predicted - predicted[0], atol=1e-3)

summed_squares = {(0.5, 0.5): 4.0, (1.0, 0.0): 6.0, (1.0, 1.0): 7.5}
for S in (0.5, 1.0):
    L, Sp = term(S)
    J2 = sum((a + b) @ (a + b) for a, b in zip(L, Sp))
    e, v = np.linalg.eigh(J2)
    Mz = -L[2] + 2*Sp[2]
    proj = {}
    for J in np.arange(abs(1 - S), 1 + S + 0.1):
        u = v[:, abs(e - J*(J + 1)) < 1e-8]
        proj[J] = u @ u.conj().T
        X_J = J*(J + 1)
        g = 0 if J == 0 else (X_J + 3*S*(S + 1) - 6)/(2*X_J)
        inside = proj[J] @ Mz @ proj[J]
        Jz = proj[J] @ (L[2] + Sp[2]) @ proj[J]
        assert np.allclose(inside, g*Jz, atol=1e-10)
    for J in proj:
        if J + 1 in proj:
            w9 = np.trace(proj[J] @ Mz @ proj[J + 1] @ Mz).real
            assert abs(w9 - summed_squares[(S, J)]) < 1e-10

# ---------- limits ----------
for n, high in ((1, 5), (2, 10), (4, 10), (5, 5)):
    assert abs(kotani(n, 1e-3) - high) < 0.02
for n, first, second in ((1, 0, 4), (2, 1.5, 9), (4, 0, 72), (5, 3, 8)):
    assert abs(kotani(n, 200.0) - first - second/200) < 1e-10


def ground_chi(S, lam, degeneracy):
    """Mean of -d2E/dh2 over the ground level, h = muB*B."""
    L, Sp = term(S)
    H0 = lam*sum(a @ b for a, b in zip(L, Sp))
    Mz = -L[2] + 2*Sp[2]
    h = 1e-3
    e = [np.linalg.eigvalsh(H0 + f*Mz)[:degeneracy].mean()
         for f in (-h, 0, h)]
    return -(e[0] - 2*e[1] + e[2])/h**2


chi_d1, chi_d4 = ground_chi(0.5, -1.0, 4), ground_chi(1.0, 0.5, 1)
assert abs(chi_d1 - 4/3) < 1e-3
assert abs(chi_d4 - 24) < 1e-2

best = minimize_scalar(lambda x: -kotani(4, x), bounds=(0.5, 20),
                       method="bounded")
x_max, mu_max = best.x, np.sqrt(-best.fun)
assert mu_max > np.sqrt(10)

# ---------- what the two zeros rest on ----------


def quartet_moment(k, g_spin):
    L, Sp = term(0.5)
    _, v = np.linalg.eigh(-sum(a @ b for a, b in zip(L, Sp)))
    u = v[:, :4]
    m = u.conj().T @ (-k*L[2] + g_spin*Sp[2]) @ u
    return np.sqrt(3*np.trace(m @ m).real/4)


def full_d1_moment(delta):
    """Ground-quartet moment of one electron in all five d orbitals."""
    cubic = np.diag([0, 0, 0, delta, delta]).astype(complex)
    H = np.kron(cubic, np.eye(2)) + sum(
        np.kron(a, b) for a, b in zip(Ld, half))
    e, v = np.linalg.eigh(H)
    assert e[3] - e[0] < 1e-8 and e[4] - e[3] > 1
    u = v[:, :4]
    total = 0.0
    for a in range(3):
        Ma = np.kron(Ld[a], np.eye(2)) + 2*np.kron(np.eye(5), half[a])
        m = u.conj().T @ Ma @ u
        total += np.trace(m @ m).real
    return np.sqrt(total/4)


g_e = abs(physical_constants["electron g factor"][0])
for k, g in ((0.9, 2.0), (0.7, 2.0), (1.0, g_e)):
    assert abs(quartet_moment(k, g) - abs(g - 2*k)/3*np.sqrt(15)/2) < 1e-8
assert abs(full_d1_moment(1000.0)*1000/np.sqrt(24) - 1) < 0.01


def d4_low_temperature_chi(hund):
    H, M = shell(4, hund)
    e = np.linalg.eigvalsh(H)
    assert e[1] - e[0] > 0.1
    values = [thermal_moment_sq(H, M, t)/(3*t) for t in (0.01, 0.005)]
    assert abs(values[0]/values[1] - 1) < 1e-4
    return values[1]


chi_no_hund = d4_low_temperature_chi(0.0)
assert abs(chi_no_hund - 16/3) < 1e-3

# ---------- worked example ----------
zeta, hund, delta, k_red = 0.005, 0.02, 0.1, 0.9
kB = physical_constants["kelvin-hartree relationship"][0]
au_mag = physical_constants["atomic unit of magnetizability"][0]
chi_finite = d4_low_temperature_chi(hund/zeta)
assert chi_no_hund < chi_finite < 24
print(f"spin-orbit constant zeta = {zeta} hartree")
print(f"Hund exchange J_H = {hund} hartree")
print(f"cubic splitting Delta = {delta} hartree")
print(f"orbital reduction k = {k_red}")
print(f"largest error of closed forms vs diagonalization = {worst:.1e}")
print("effective moments in muB for n = 1, 2, 3, 4, 5:")
for T in (5, 50, 300, 1000):
    row = [np.sqrt(kotani(n, zeta/(kB*T))) for n in range(1, 6)]
    print(f"T = {T:4d} K: " + "  ".join(f"{v:.4f}" for v in row))
kT = kB*300
x = zeta/kT
print(f"kT at 300 K = {kT:.6e} hartree")
print(f"x = zeta/kT at 300 K = {x:.5f}")
print(f"exp(-x/2) at 300 K = {np.exp(-x/2):.6f}")
print(f"exp(-3x/2) at 300 K = {np.exp(-1.5*x):.4e}")
print(f"d1 mu^2 at 300 K = {kotani(1, x):.5f} muB^2")
print(f"d1 low-T form 4/x at 300 K = {4/x:.5f} muB^2")
print(f"d4 mu^2 at 300 K = {kotani(4, x):.5f} muB^2")
print(f"d4 low-T form 72/x at 300 K = {72/x:.5f} muB^2")
print("high-T moments, n = 1 and 5: "
      f"{np.sqrt(5):.4f} muB; n = 2 and 4: {np.sqrt(10):.4f} muB")
print("low-T moments, n = 2: "
      f"{np.sqrt(1.5):.4f} muB; n = 5: {np.sqrt(3):.4f} muB")
print(f"d4 maximum moment = {mu_max:.4f} muB")
print(f"d4 maximum at kT/zeta = {1/x_max:.4f}")
print(f"d4 maximum at T = {zeta/(x_max*kB):.1f} K")
for name, chi in (("d1", chi_d1), ("d4", chi_d4)):
    xi = chi/(4*zeta)
    print(f"{name} magnetizability at T=0 = {xi:.2f} a.u.")
    print(f"{name} magnetizability at T=0 = {xi*au_mag:.3e} J/T^2")
print(f"d4 chi(0), strong Hund limit = {chi_d4:.3f} muB^2/zeta")
print(f"d4 chi(0), J_H as given = {chi_finite:.3f} muB^2/zeta")
print(f"d4 chi(0), J_H = 0 = {chi_no_hund:.3f} muB^2/zeta")
H4, M4 = shell(4, hund/zeta)
mu_finite = np.sqrt(thermal_moment_sq(H4, M4, 1/x))
print(f"d4 moment at 300 K, J_H as given = {mu_finite:.4f} muB")
print(f"d1 residual moment, k as given = {quartet_moment(k_red, 2):.4f} muB")
print(f"free-electron g factor magnitude = {g_e:.6f}")
print(f"d1 residual moment, that g and k=1 = {quartet_moment(1, g_e):.6f} muB")
print(f"d1 residual moment, full d shell = {full_d1_moment(delta/zeta):.4f} muB")
print("d1 residual moment, sqrt(24)*zeta/Delta = "
      f"{np.sqrt(24)*zeta/delta:.4f} muB")
print("done: every assertion held")
```

Running it gives:

```
spin-orbit constant zeta = 0.005 hartree
Hund exchange J_H = 0.02 hartree
cubic splitting Delta = 0.1 hartree
orbital reduction k = 0.9
largest error of closed forms vs diagonalization = 7.4e-06
effective moments in muB for n = 1, 2, 3, 4, 5:
T =    5 K: 0.1125  1.2363  3.8730  0.4775  1.7393
T =   50 K: 0.3559  1.3360  3.8730  1.5100  1.8037
T =  300 K: 0.8719  1.7905  3.8730  3.3195  2.1251
T = 1000 K: 1.5257  2.4953  3.8730  3.5935  2.5288
kT at 300 K = 9.500435e-04 hartree
x = zeta/kT at 300 K = 5.26292
exp(-x/2) at 300 K = 0.071973
exp(-3x/2) at 300 K = 3.7283e-04
d1 mu^2 at 300 K = 0.76017 muB^2
d1 low-T form 4/x at 300 K = 0.76003 muB^2
d4 mu^2 at 300 K = 11.01915 muB^2
d4 low-T form 72/x at 300 K = 13.68063 muB^2
high-T moments, n = 1 and 5: 2.2361 muB; n = 2 and 4: 3.1623 muB
low-T moments, n = 2: 1.2247 muB; n = 5: 1.7321 muB
d4 maximum moment = 3.6236 muB
d4 maximum at kT/zeta = 0.4524
d4 maximum at T = 714.2 K
d1 magnetizability at T=0 = 66.67 a.u.
d1 magnetizability at T=0 = 5.261e-27 J/T^2
d4 magnetizability at T=0 = 1199.98 a.u.
d4 magnetizability at T=0 = 9.469e-26 J/T^2
d4 chi(0), strong Hund limit = 24.000 muB^2/zeta
d4 chi(0), J_H as given = 20.084 muB^2/zeta
d4 chi(0), J_H = 0 = 5.333 muB^2/zeta
d4 moment at 300 K, J_H as given = 3.1739 muB
d1 residual moment, k as given = 0.1291 muB
free-electron g factor magnitude = 2.002319
d1 residual moment, that g and k=1 = 0.001497 muB
d1 residual moment, full d shell = 0.2330 muB
d1 residual moment, sqrt(24)*zeta/Delta = 0.2449 muB
done: every assertion held
```
